# The persistent spin helix and its loss through cubic Dresselhaus coupling

## Problem

Electrons in a (001) quantum well, with x along [100] and y along [010], have the Hamiltonian

\[
h(\mathbf k)=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y)+\beta_1(k_x\sigma_x-k_y\sigma_y)-\gamma\,(k_xk_y^2\sigma_x-k_x^2k_y\sigma_y),
\]

where \(\alpha\) is the Rashba coupling, \(\beta_1=\gamma\langle k_z^2\rangle\) the linear Dresselhaus coupling, and the last term the cubic Dresselhaus coupling.

(a) Drop the cubic term and set \(\alpha=\beta_1\). Find a conserved operator \(e^{i\mathbf q\cdot\mathbf r}M\), with \(M\) a traceless spin matrix, and its wavevector. Does it survive a disorder potential \(V(\mathbf r)\)?

(b) Restore the cubic term. Can a new choice of \(\alpha\), \(\mathbf q\) and \(M\) restore conservation?

(c) How long does the helix live in a GaAs-like well?

## A tempting solution of (b)

Only electrons at the Fermi wavevector \(k_F\) matter. On the Fermi circle the part of \(k_xk_y^2\) that varies like \(k_x\) is \(\tfrac14k_F^2k_x\), and the part of \(k_x^2k_y\) that varies like \(k_y\) is \(\tfrac14k_F^2k_y\). The cubic term therefore has the form of the linear one and changes \(\beta_1\) into

\[
\beta=\beta_1-\beta_3,\qquad \beta_3=\tfrac14\gamma k_F^2 .
\]

Tuning the gate to \(\alpha=\beta\) makes the two couplings equal again, so the helix is conserved, with a slightly smaller wavevector.

## Where it fails

The shift of \(\beta_1\) is right, but the projection has discarded a piece. With \(k_x=k\cos\theta\), \(k_y=k\sin\theta\),

\[
\cos\theta\sin^2\theta=\tfrac14(\cos\theta-\cos3\theta),\qquad
\cos^2\theta\sin\theta=\tfrac14(\sin\theta+\sin3\theta),
\]

so the cubic term on the Fermi circle is

\[
-\beta_3k_F(\cos\theta\,\sigma_x-\sin\theta\,\sigma_y)+\beta_3k_F(\cos3\theta\,\sigma_x+\sin3\theta\,\sigma_y).
\]

The second part is as large as the first. It is a third harmonic of \(\theta\), while the linear terms contain only first harmonics, so no change of \(\alpha\) or \(\beta_1\) can cancel it.

## Solution of (a)

Define \(k_\pm=(k_x\pm k_y)/\sqrt2\) and \(\sigma_\pm=(\sigma_x\pm\sigma_y)/\sqrt2\). These \(\sigma_\pm\) are Hermitian spin components along [110] and \([1\bar10]\), not ladder operators. Substitution gives

\[
k_y\sigma_x-k_x\sigma_y=\tfrac12[(k_+-k_-)(\sigma_++\sigma_-)-(k_++k_-)(\sigma_+-\sigma_-)]=k_+\sigma_--k_-\sigma_+,
\]
\[
k_x\sigma_x-k_y\sigma_y=\tfrac12[(k_++k_-)(\sigma_++\sigma_-)-(k_+-k_-)(\sigma_+-\sigma_-)]=k_+\sigma_-+k_-\sigma_+.
\]

The linear spin-orbit term is thus \((\alpha+\beta_1)k_+\sigma_--(\alpha-\beta_1)k_-\sigma_+\). At \(\alpha=\beta_1\) it reduces to \(2\alpha k_+\sigma_-\), and \(\sigma_-\) is conserved. Call its eigenstates ↑ (+1) and ↓ (−1), with energies \(\varepsilon_{\uparrow,\downarrow}=\hbar^2k^2/2m\pm2\alpha k_+\).

Try \(S_q=e^{iqx_+}|{\downarrow}\rangle\langle{\uparrow}|\), with \(x_+\) along [110]. It takes \(|\mathbf k{\uparrow}\rangle\) to \(|\mathbf k+\mathbf q{\downarrow}\rangle\) and annihilates ↓ states, so \([H,S_q]\) vanishes if the two energies agree for every \(\mathbf k\):

\[
\varepsilon_\downarrow(\mathbf k+\mathbf q)-\varepsilon_\uparrow(\mathbf k)
=\frac{\hbar^2(2k_+q+q^2)}{2m}-2\alpha(2k_++q)
=\Big(k_++\frac q2\Big)\Big(\frac{\hbar^2q}{m}-4\alpha\Big).
\]

Hence

\[
\boxed{S_Q=e^{iQx_+}|{\downarrow}\rangle\langle{\uparrow}|,\qquad Q=\frac{4m\alpha}{\hbar^2}\ \text{ along }[110].}
\]

\(S_Q\) contains position and spin but no momentum, so it commutes with any spin-independent \(V(\mathbf r)\), and disorder leaves it conserved.

The spinor \((|{\uparrow}\rangle+e^{iQx_+}|{\downarrow}\rangle)/\sqrt2\) has \(\langle S_Q\rangle=\tfrac12\). Its spin turns about the \(\sigma_-\) axis once per length \(2\pi/Q\). An electron precesses about this axis at the rate \(4\alpha k_+/\hbar\) while moving along [110] at \(\hbar k_+/m\), apart from the small spin-dependent part of the velocity. The angle per length is \(4m\alpha/\hbar^2\) whatever its momentum, so scattering does not blur the pattern.

For \(\alpha=-\beta_1\) the surviving term is \(-2\alpha k_-\sigma_+\). The same algebra then gives a helix along \([1\bar10]\) with \(|Q|=4m|\alpha|/\hbar^2\).

## Solution of (b)

Since \(k_xk_y=\tfrac12(k_+^2-k_-^2)\), the cubic term is

\[
h_3=-\tfrac12\gamma(k_+^2-k_-^2)(k_+\sigma_--k_-\sigma_+).
\]

Conservation of \(e^{i\mathbf q\cdot\mathbf r}M\) requires \(h(\mathbf k+\mathbf q)M=Mh(\mathbf k)\) for all \(\mathbf k\). Collect the terms of third degree in \(\mathbf k\). The kinetic and linear terms contribute none, and \(h_3(\mathbf k+\mathbf q)\) differs from \(h_3(\mathbf k)\) only in lower degrees. What remains is \([h_3(\mathbf k),M]=0\). At \(k_-=0\), \(h_3\propto\sigma_-\); at \(k_+=0\), \(h_3\propto\sigma_+\). So \(M\) commutes with two perpendicular spin components, is a multiple of the unit matrix, and vanishes if traceless. **No choice of \(\alpha\), \(\beta_1\) or \(\mathbf q\) restores conservation.**

The statement concerns operators built from position and spin. Without disorder, the spin component along the local spin-orbit field is conserved at each \(\mathbf k\), but that operator depends on momentum and in general does not commute with \(V(\mathbf r)\).

## Solution of (c)

**Spin-orbit field.** Measure the angle \(\varphi\) from [110], so that \(k_+=k_F\cos\varphi\) and \(k_-=-k_F\sin\varphi\). Then \(k_+^2-k_-^2=k_F^2\cos2\varphi\), and

\[
h_3=-2\beta_3k_F\cos2\varphi\,(\cos\varphi\,\sigma_-+\sin\varphi\,\sigma_+).
\]

With \(2\cos2\varphi\cos\varphi=\cos\varphi+\cos3\varphi\) and \(2\cos2\varphi\sin\varphi=\sin3\varphi-\sin\varphi\), the precession rates about the \(\sigma_-\) axis (n) and the \(\sigma_+\) axis (p), including the linear terms, are

\[
\Omega_n=\frac{2k_F}{\hbar}[(\alpha+\beta)\cos\varphi-\beta_3\cos3\varphi],\qquad
\Omega_p=\frac{2k_F}{\hbar}[(\alpha-\beta)\sin\varphi-\beta_3\sin3\varphi].
\]

**Kinetic equation.** Let \(\mathbf s(\varphi)\) be the spin density of electrons moving at angle \(\varphi\). For isotropic elastic scattering with time \(\tau\), and spin splitting small against the Fermi energy,

\[
\partial_t\mathbf s+\mathbf v\cdot\nabla\mathbf s=\boldsymbol\Omega\times\mathbf s-(\mathbf s-\langle\mathbf s\rangle)/\tau,
\]

where \(\langle\,\rangle\) averages over \(\varphi\). The axes n, p, z are right-handed, so the precession term gives \(\dot s_p=-\Omega_ns_z\), \(\dot s_z=\Omega_ns_p-\Omega_ps_n\) and \(\dot s_n=\Omega_ps_z\). The helix is \(s_p+is_z=u\,e^{iqx_+}\), with

\[
\dot u=iWu-i\Omega_ps_n-(u-\langle u\rangle)/\tau,\qquad
W=\Omega_n-qv_F\cos\varphi .
\]

Here \(s_n\) stands for its amplitude at the same wavevector. Because \(2k_F(\alpha+\beta)/\hbar=v_Fq_*\) with \(q_*=2m(\alpha+\beta)/\hbar^2\),

\[
W=v_F(q_*-q)\cos\varphi-(2\beta_3k_F/\hbar)\cos3\varphi .
\]

**Fast scattering.** Let \(Q\ell\ll1\), with \(\ell=v_F\tau\), and \(\beta_3\ll\alpha\). The anisotropic part of \(u\) follows the average \(U=\langle u\rangle\) as \(u_1=iW\tau U\). The opposite combination \(s_p-is_z\) at this wavevector decays fast and is neglected, so \(s_z=-iU/2\) and \(s_n=-\tfrac i2\tau\Omega_pU\). The average of \(s_n\) is not driven, since \(\Omega_p\) is odd in \(\varphi\) while \(W\) and \(\cos\varphi\) are even. Then

\[
\dot U=i\langle Wu_1\rangle-i\langle\Omega_ps_n\rangle=-\Gamma U,\qquad
\Gamma=\tau\big[\langle W^2\rangle+\tfrac12\langle\Omega_p^2\rangle\big].
\]

Each squared sine or cosine averages to ½ and the cross terms vanish. With \(D=v_F^2\tau/2\),

\[
\boxed{\Gamma=\frac{k_F^2\tau}{\hbar^2}\big[3\beta_3^2+(\alpha-\beta)^2\big]+D(q-q_*)^2.}
\]

Write \(\Gamma=c\,\beta_3^2k_F^2\tau/\hbar^2\).

- For \(\alpha=\beta_1\) at the best \(q=q_*\): \(\alpha-\beta=\beta_3\), so \(c=4\).
- For \(\alpha=\beta_1\) at the original \(Q\): \(Q-q_*=2m\beta_3/\hbar^2\), which adds \(D(Q-q_*)^2=2\beta_3^2k_F^2\tau/\hbar^2\), so \(c=6\).
- For the retuned \(\alpha=\beta\) at its own \(q_*\): \(c=3\).

The tempting solution predicts \(c=0\) in the last case. Retuning with the best wavevector removes half of the original rate.

The same bracket measures the failure of conservation directly. The \(\sigma_-\) part of the mismatch contributes \(\hbar^2W^2\) to the squared matrix norm of \([H,S_q]\), and the \(\sigma_+\) part contributes \(\tfrac12\hbar^2\Omega_p^2\). For \(q\ll k_F\) the rms commutator on the Fermi circle is therefore \(\sqrt c\,\beta_3k_F\).

## Numbers for a GaAs-like well

Rough typical inputs are \(m=0.067\,m_e\), a 12 nm well with 250 meV barriers, \(\gamma=10\) eV Å³ (10 meV nm³), Rashba coefficient 0.05 e nm², density \(4\times10^{11}\) cm⁻² and mobility \(2\times10^4\) cm²/Vs. The tilted finite well reaches \(\alpha=\beta_1\) at 0.079 MV/cm, where \(\langle k_z^2\rangle=0.0396\) nm⁻². Halving the mesh step moves this field by less than 0.01 %. Then

\[
\alpha=\beta_1=10\times0.0396=0.396\ \text{meV nm},\qquad
\beta_3=\tfrac14\times10\times0.1585^2=0.0628\ \text{meV nm}.
\]

The Fermi energy 14.29 meV gives \(\hbar^2/m=2\times14.29/0.1585^2\approx1140\) meV nm². Hence \(Q=4\times0.3956/1140\) nm⁻¹ \(=1.39\) µm⁻¹, a period of 4.5 µm. The well was solved without the electrostatic field of the electrons themselves; including it at this density lowers the balanced \(\alpha=\beta_1\), and with it \(Q\), by roughly 5 %. The well mass was also used in the barriers, and the field was applied inside the well only. A barrier mass of \(0.092\,m_e\) raises \(\langle k_z^2\rangle\), the balanced \(\alpha\) and \(Q\) by about 6 %, and keeping the field in the barriers lowers them by about 1 %, so these values are good to several percent, not to the digits shown.

**Commutator.** Without the cubic term it vanishes to rounding (\(6\times10^{-12}\) µeV) at random wavevectors. With it, the rms value at \(Q\) is 24.4 µeV, or \(2.45\,\beta_3k_F\), as \(\sqrt6\) requires. The best \(q\), 1.28 µm⁻¹, lowers it to 19.9 µeV. A scan over \(|q_+|\le1.5Q\), \(|q_-|\le0.5Q\) and all traceless \(M\) of unit matrix norm, at fixed \(\alpha=\beta_1\), finds nothing below \(2.0\,\beta_3k_F\).

**Propagation.** A helical wave was followed for 18 ps through a random potential of 0.5 meV rms. Without the cubic term its amplitude stays at 1 within \(2.4\times10^{-5}\), a remainder probably due to the finite momentum grid. With the cubic term it falls to 0.85. For comparison, expanding the equation for \(u\) without scattering gives \(1-\tfrac12t^2(\langle W^2\rangle+\tfrac12\langle\Omega_p^2\rangle)=1-3(\beta_3k_Ft/\hbar)^2\approx0.78\). This is only the first term; exact evolution without scattering gives 0.81. The disorder here is weak: for its 10 nm smoothing length a Born estimate gives about 13 ps between collisions and a transport time near 120 ps, and the kinetic equation with those collision rates gives 0.83. The run is therefore close to ballistic and does not test the fast-scattering rates below; with \(\tau=0.76\) ps the amplitude at 18 ps would be about 0.98.

**Lifetimes.** Diagonalizing the kinetic equation at \(\tau=0.02\) ps gives \(c=5.997\), 3.996 and 2.999. At the mobility value \(\tau=0.76\) ps, where \(Q\ell=0.29\), and with \(\beta_1\) held fixed:

| Setting | Numerical | Leading formula |
|---|---|---|
| \(\alpha=\beta_1\), original \(Q\) | 0.96 ns | 0.96 ns |
| \(\alpha=\beta_1\), best \(q\) | 1.44 ns | 1.43 ns |
| \(\alpha=\beta_1-\beta_3\), its own \(q_*\) | 1.93 ns | 1.91 ns |

A uniform spin normal to the \(\sigma_-\) axis, about which the spins of the helix turn, lives 20 to 21 ps, depending on its direction, close to \(1/(Dq_*^2)\). The helix at \(Q\) outlives it about 46 times.

**Real wells.** Micrometre periods and lifetimes near a nanosecond are the rough scale of helices seen in cold GaAs wells. Isotropic scattering is a strong assumption: distant donors, where they dominate, deflect electrons mostly by small angles. Collisions between electrons, which also relax the angular harmonics of the spin density, are left out. In the limit of angular diffusion the \(l\)-th harmonic relaxes at a rate proportional to \(l^2\), so \(\tau_3=\tau_1/9\), with \(\tau_1\) fixed by the mobility. Third-harmonic terms in \(\Gamma\) then carry \(\tau_3\), and the coefficients 6, 4, 3 become \(3+\tfrac39\), \(1+\tfrac39\) and \(\tfrac39\): lifetimes 1.8, 3 and 9 times longer. Smaller corrections are a two-band estimate of 5 % for the rise of the mass, and hence of \(Q\) at fixed \(\alpha\), and a thermal rise of the decay rate at 10 K, for constant \(\tau\), of 3.6 % at the original \(Q\) and 4 to 5 % in the other two settings, where \(\beta\) and \(q_*\) also shift with energy. At 300 K, \(kT\) is 1.8 times the Fermi energy and these lifetimes do not apply. At fixed \(\gamma\) and \(\tau\), \(\beta_3^2k_F^2\) grows as the cube of the density, so within this model halving the density lengthens the helix lifetime eightfold.

The full numerical output follows.

## Values computed for the example and the checks

```
Effective mass (rough input): 0.067 m_e
Well width: 12 nm
Barrier (rough input): 250 meV
Cubic coefficient gamma (rough input): 10 eV A^3
Rashba coefficient (rough input): 0.05 e nm^2
Density: 4e+11 cm^-2
Mobility: 2e+04 cm^2/Vs
Field giving alpha = beta1: 0.07912 MV/cm
Relative shift of field, mesh 0.1 to 0.05 nm: 8.058e-05
<kz^2>: 0.03956 nm^-2
alpha = beta1: 0.3956 meV nm
Fermi wavevector: 0.1585 nm^-1
Fermi energy: 14.29 meV
Scattering time tau: 0.7619 ps
Mean free path: 208.7 nm
Helix wavevector Q: 1.391 um^-1
Helix period 2 pi/Q: 4.516 um
Q times mean free path: 0.2904
beta3: 0.06283 meV nm
beta3/alpha: 0.1588
beta3*kF: 9.961 ueV
Commutator at Q, no cubic term: 6.398e-12 ueV
Commutator at Q, cubic term on: 24.4 ueV
  same in units of beta3*kF: 2.45
Commutator at best q: 19.92 ueV
Best q from commutator: 1.281 um^-1
Least commutator in scan of q and M, over beta3*kF: 2
Disorder rms in propagation: 0.5 meV
Propagation time: 18 ps
Deviation of helix amplitude from 1, no cubic: 2.393e-05
Helix amplitude at end, cubic on (start 1): 0.8456
alpha=beta1, original Q: coefficient 5.9966
  lifetime 959 ps, leading formula 955.2 ps
alpha=beta1, best q: coefficient 3.9963
  lifetime 1440 ps, leading formula 1433 ps
alpha=beta1-beta3, its q: coefficient 2.9989
  lifetime 1929 ps, leading formula 1910 ps
Uniform-spin lifetime (normal to helix axis): 20.66 ps
Helix (original Q) over uniform lifetime: 46.41
Second subband above first: 78.94 meV
Thermal rise of decay rate at 10 K: 3.588 %
kT at 300 K over Fermi energy: 1.809
Nonparabolic mass rise (two-band estimate): 4.905 %
Spin splitting 4 alpha kF over Fermi energy: 0.01755
Tunnel escape time (WKB, field kept in barrier): 1458 ns
Field over rough breakdown field: 0.1978
```
